# Equivalent peak-temperature time of a smoothly rounded spike anneal: test program

```python
"""Equivalent peak-temperature time of a smoothly rounded spike anneal.

Result under test: for a rate proportional to exp(-Ea/(k T)) and a smooth
temperature peak Tp with curvature magnitude C = -T''(peak),
    t_eq = integral exp(-(Ea/k)(1/T(t) - 1/Tp)) dt
         -> Tp sqrt(2 pi k/(Ea C))   when k Tp/Ea -> 0 for a fixed profile.
A peak that is sharp on the scale delta = k Tp^2/Ea instead gives
    delta (1/up_rate + 1/down_rate).
Units: K, s, eV, nm.  w is the temperature scale of the rounding (K).
"""
import numpy as np
import sympy as sp
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import betaln

kB = k_joule / charge            # eV/K
Tp = 1323.0                      # peak temperature, K
Ea = 3.5                         # activation energy, eV
up, down = 250.0, 75.0           # ramp rates, K/s
w0 = 125.0                       # rounding scale, K
D_peak = 5.0                     # diffusivity at the peak, nm^2/s
q_up = down / (up + down)        # weight of the heating branch at the peak
q_down = up / (up + down)        # weight of the cooling branch at the peak


def rounded(w):
    """Spike with straight ramps far away and a smooth peak at t = 0."""
    return lambda t: Tp - w * np.logaddexp(np.log(q_up) - up * t / w,
                                           np.log(q_down) + down * t / w)


def triangle(t):
    return Tp + up * t if t < 0 else Tp - down * t


def exponent(profile, energy, t):
    temperature = max(float(profile(t)), 50.0)
    return energy / kB * (1 / temperature - 1 / Tp)


def window(profile, energy):
    """Times on both sides at which the rate has fallen by exp(-35)."""
    edges = []
    for sign in (-1, 1):
        step = 1e-6
        while exponent(profile, energy, sign * step) < 35:
            step *= 2
        edges.append(sign * brentq(
            lambda s: exponent(profile, energy, sign * s) - 35, 0, step))
    return edges


def equivalent_time(profile, energy=Ea, weight=lambda T: 1.0):
    lo, hi = window(profile, energy)

    def rate(t):
        return weight(profile(t)) * np.exp(-exponent(profile, energy, t))
    return sum(quad(rate, a, b, epsabs=1e-13, epsrel=1e-11, limit=300)[0]
               for a, b in ((lo, 0.0), (0.0, hi)))


def leading_time(curvature, energy=Ea):
    return Tp * np.sqrt(2 * np.pi * kB / (energy * curvature))


def beta_time(w, delta):
    m = w / delta
    log_value = (betaln(m * q_up, m * q_down)
                 - m * (q_up * np.log(q_up) + q_down * np.log(q_down)))
    return w / (up + down) * np.exp(log_value)


eps = kB * Tp / Ea
delta = kB * Tp**2 / Ea
C = up * down / w0
spike = rounded(w0)

# Curvature of the model spike, from finite differences
h = 1e-3
C_numeric = -(spike(h) - 2 * spike(0.0) + spike(-h)) / h**2
assert abs(C_numeric / C - 1) < 1e-4
assert abs(spike(h) - spike(-h)) / (2 * h) < 1e-2

# Leading law and first correction for two different asymmetric profiles
ts = sp.symbols('t', real=True)
log_shape = Tp - w0 * sp.log(q_up * sp.exp(-up * ts / w0)
                             + q_down * sp.exp(down * ts / w0))
pulse_shape = 300 + (Tp - 300) * (1 + ts)**4 * sp.exp(-4 * ts)
coefficients = []
for shape in (log_shape, pulse_shape):
    d2, d3, d4 = [float(sp.diff(shape, ts, n).subs(ts, 0)) for n in (2, 3, 4)]
    coef = -0.75 + Tp * d4 / (8 * d2**2) + 5 * Tp * d3**2 / (24 * (-d2)**3)
    coefficients.append(coef)
    func = sp.lambdify(ts, shape, 'numpy')
    big = 100 * Ea                # asymptotic regime
    ratio = equivalent_time(func, big) / leading_time(-d2, big)
    assert abs(ratio - 1) < 2e-3
    assert abs((ratio - 1) / (kB * Tp / big) - coef) < 0.01
coef = coefficients[0]
closed_coef = -0.75 + Tp / w0 * (1 / (q_up * q_down) - 1) / 12
assert abs(coef - closed_coef) < 1e-6

# Beta-function crossover against quadrature of the linearized exponent
for m in (0.1, 1.0, 3.0, 10.0):
    w = m * delta
    prof = rounded(w)
    reach = 40 * delta + 2 * w
    value = sum(quad(lambda t: np.exp(-(Tp - prof(t)) / delta), a, b,
                     epsabs=1e-13, epsrel=1e-10, limit=300)[0]
                for a, b in ((-reach / up, 0.0), (0.0, reach / down)))
    assert abs(value / beta_time(w, delta) - 1) < 1e-7

# Sharp peak: triangular law, its correction, and the sharp limit of rounding
t_tri_law = delta * (1 / up + 1 / down)
t_tri = equivalent_time(triangle)
assert abs(t_tri / t_tri_law - (1 - 2 * eps)) < 7 * eps**2
assert abs(equivalent_time(rounded(1e-3 * delta)) / t_tri - 1) < 2e-3

# Worked example
t_full = equivalent_time(spike)
t_lead = leading_time(C)
t_corr = t_lead * (1 + coef * eps)
t_beta = beta_time(w0, delta)
assert abs(t_corr / t_full - 1) < abs(t_lead / t_full - 1)
above = (brentq(lambda t: spike(t) - Tp + 50, 0, 10)
         - brentq(lambda t: spike(t) - Tp + 50, -10, 0))
apex = -w0 * (q_up * np.log(q_up) + q_down * np.log(q_down))


def energy_power(profile):
    return np.log(equivalent_time(profile, 1.01 * Ea)
                  / equivalent_time(profile, 0.99 * Ea)) / np.log(1.01 / 0.99)


power_round, power_sharp = energy_power(spike), energy_power(triangle)
assert power_sharp < power_round < -0.5

scan = []
for w in (5.0, 25.0, 125.0, 625.0):
    full, lead = equivalent_time(rounded(w)), leading_time(up * down / w)
    assert full > t_tri           # rounding at fixed peak lengthens the time
    scan.append((w, up * down / w, full, lead))
assert scan[0][3] < t_tri         # leading law fails for a sharp peak
w_five = brentq(lambda w: equivalent_time(rounded(w))
                / leading_time(up * down / w) - 1.05, 100, 1000)

# Diffusion through the whole spike against an isothermal anneal of t_full
x = np.linspace(-50, 50, 401)
dx = x[1] - x[0]
start_width = 5.0                 # nm
profile_c = np.exp(-x**2 / (2 * start_width**2))
lo, hi = window(spike, Ea)
steps = 2000
dt = (hi - lo) / steps
for n in range(steps):
    D = D_peak * np.exp(-exponent(spike, Ea, lo + (n + 0.5) * dt))
    r = D * dt / (2 * dx**2)
    rhs = profile_c.copy()
    rhs[1:-1] += r * (profile_c[2:] - 2 * profile_c[1:-1] + profile_c[:-2])
    bands = np.zeros((3, x.size))
    bands[0, 2:] = -r
    bands[1, :] = 1 + 2 * r
    bands[2, :-2] = -r
    bands[1, 0] = bands[1, -1] = 1.0
    profile_c = solve_banded((1, 1), bands, rhs)
variance = start_width**2 + 2 * D_peak * t_full
isothermal = start_width / np.sqrt(variance) * np.exp(-x**2 / (2 * variance))
profile_error = np.max(np.abs(profile_c - isothermal))
assert profile_error < 5e-4

# Neglected effect 1: error of the peak temperature
T_error = 3.0
rate_error = np.exp(Ea / kB * (1 / Tp - 1 / (Tp + T_error))) - 1

# Neglected effect 2: diffusivity proportional to hole density over n_i
acceptors, ni_peak, ni_energy = 1e19, 1e19, 0.6   # cm^-3, cm^-3, eV


def hole_ratio(T):
    ni = ni_peak * (T / Tp)**1.5 * np.exp(-ni_energy / kB * (1 / T - 1 / Tp))
    half = acceptors / (2 * ni)
    return half + np.sqrt(1 + half**2)


t_holes = equivalent_time(
    spike, weight=lambda T: hole_ratio(T) / hole_ratio(Tp))

# Neglected effect 3: implant-made interstitials lost to the surface.
# The estimate puts all of the loss at the peak temperature and holds only
# at the source depth or deeper.  Loss during heating and storage in
# clusters, both left out, can change the dose greatly.
# Time-integrated density at depth 2 from a unit source at depth 1, unit
# diffusivity, absorbing surface; integration variable s = 1/sqrt(time).
green = quad(lambda s: (np.exp(-s**2 / 4) - np.exp(-9 * s**2 / 4))
             / (s**2 * np.sqrt(np.pi)), 0, np.inf)[0]
assert abs(green - 1) < 1e-6
transport = 2e7                   # equilibrium D_I C_I, 1/(cm s)
source_depth = 20.0               # nm
dose_equal = t_full * transport / (source_depth * 1e-7)

print(f"Peak temperature: {Tp:.0f} K")
print(f"Activation energy: {Ea:.2f} eV")
print(f"Heating rate: {up:.0f} K/s")
print(f"Cooling rate: {down:.0f} K/s")
print(f"Rounding scale w: {w0:.0f} K")
print(f"Peak curvature C: {C:.1f} K/s^2")
print(f"C by finite differences: {C_numeric:.3f} K/s^2")
print(f"epsilon = k Tp/Ea: {eps:.5f} (no unit)")
print(f"delta = k Tp^2/Ea: {delta:.2f} K")
print(f"m = w/delta: {w0 / delta:.3f} (no unit)")
print(f"Gaussian deviation sigma: {np.sqrt(delta / C):.4f} s")
print(f"Time within 50 K of peak: {above:.3f} s")
print(f"Ramp lines cross above peak by: {apex:.1f} K")
print(f"t_eq, full integral: {t_full:.4f} s")
print(f"t_eq, leading formula: {t_lead:.4f} s")
print(f"Leading formula error: {100 * (t_lead / t_full - 1):.2f} %")
print(f"Correction coefficient: {coef:.4f} (no unit)")
print(f"Same for pulse profile: {coefficients[1]:.4f} (no unit)")
print(f"t_eq, with first correction: {t_corr:.4f} s")
print(f"Corrected formula error: {100 * (t_corr / t_full - 1):.2f} %")
print(f"t_eq, Beta formula: {t_beta:.4f} s")
print(f"Beta formula error: {100 * (t_beta / t_full - 1):.2f} %")
print(f"Triangle, formula: {t_tri_law:.4f} s")
print(f"Triangle, full integral: {t_tri:.4f} s")
print(f"Power of Ea, rounded spike: {power_round:.3f} (no unit)")
print(f"Power of Ea, triangle: {power_sharp:.3f} (no unit)")
print("Scan: w (K), C (K/s^2), full t_eq (s), leading t_eq (s)")
for w, curvature, full, lead in scan:
    print(f"  {w:.0f}  {curvature:.0f}  {full:.4f}  {lead:.4f}")
print(f"w where full/leading = 1.05: {w_five:.1f} K")
print(f"C at that w: {up * down / w_five:.1f} K/s^2")
print(f"Peak diffusivity: {D_peak:.1f} nm^2/s")
print(f"D t_eq: {D_peak * t_full:.3f} nm^2")
print(f"Diffusion length sqrt(2 D t): {np.sqrt(2 * D_peak * t_full):.3f} nm")
print(f"Initial profile deviation: {start_width:.1f} nm")
print(f"Final profile deviation: {np.sqrt(variance):.3f} nm")
print(f"Largest profile mismatch: {profile_error:.1e} of initial maximum")
print(f"Peak temperature error taken: {T_error:.0f} K")
print(f"Change of peak rate from it: {100 * rate_error:.2f} %")
print(f"Acceptor density: {acceptors:.1e} cm^-3")
print(f"Intrinsic density at peak: {ni_peak:.1e} cm^-3")
print(f"Energy in n_i exponential: {ni_energy:.1f} eV")
print(f"p/n_i at peak: {hole_ratio(Tp):.3f} (no unit)")
print(f"t_eq with D prop. to p/n_i: {t_holes:.4f} s")
print(f"Change of t_eq from it: {100 * (t_holes / t_full - 1):.2f} %")
print(f"Interstitial transport G: {transport:.1e} 1/(cm s)")
print(f"Interstitial source depth: {source_depth:.0f} nm")
print(f"Dose that doubles D t (all loss at peak, depth >= source): {dose_equal:.2e} cm^-2")
print("OK")
```

Output:

```
Peak temperature: 1323 K
Activation energy: 3.50 eV
Heating rate: 250 K/s
Cooling rate: 75 K/s
Rounding scale w: 125 K
Peak curvature C: 150.0 K/s^2
C by finite differences: 150.000 K/s^2
epsilon = k Tp/Ea: 0.03257 (no unit)
delta = k Tp^2/Ea: 43.09 K
m = w/delta: 2.901 (no unit)
Gaussian deviation sigma: 0.5360 s
Time within 50 K of peak: 1.805 s
Ramp lines cross above peak by: 67.5 K
t_eq, full integral: 1.4749 s
t_eq, leading formula: 1.3436 s
Leading formula error: -8.90 %
Correction coefficient: 3.3366 (no unit)
Same for pulse profile: -0.2381 (no unit)
t_eq, with first correction: 1.4896 s
Corrected formula error: 1.00 %
t_eq, Beta formula: 1.5248 s
Beta formula error: 3.38 %
Triangle, formula: 0.7470 s
Triangle, full integral: 0.7025 s
Power of Ea, rounded spike: -0.577 (no unit)
Power of Ea, triangle: -0.942 (no unit)
Scan: w (K), C (K/s^2), full t_eq (s), leading t_eq (s)
  5  3750  0.7480  0.2687
  25  750  0.9082  0.6009
  125  150  1.4749  1.3436
  625  30  3.0071  3.0043
w where full/leading = 1.05: 207.0 K
C at that w: 90.6 K/s^2
Peak diffusivity: 5.0 nm^2/s
D t_eq: 7.374 nm^2
Diffusion length sqrt(2 D t): 3.840 nm
Initial profile deviation: 5.0 nm
Final profile deviation: 6.305 nm
Largest profile mismatch: 5.8e-05 of initial maximum
Peak temperature error taken: 3 K
Change of peak rate from it: 7.19 %
Acceptor density: 1.0e+19 cm^-3
Intrinsic density at peak: 1.0e+19 cm^-3
Energy in n_i exponential: 0.6 eV
p/n_i at peak: 1.618 (no unit)
t_eq with D prop. to p/n_i: 1.5829 s
Change of t_eq from it: 7.33 %
Interstitial transport G: 2.0e+07 1/(cm s)
Interstitial source depth: 20 nm
Dose that doubles D t (all loss at peak, depth >= source): 1.47e+13 cm^-2
OK
```
